# Friction and heat exchange between two drifting species

**Student:** I want to follow N₂⁺ ions and N₂ gas as two fluids. Which quantities couple them?

**Lecturer:** Two. Let $\mathbf R_{ab}$ be the momentum that species $a$ gains from species $b$ per unit volume and time. Let $Q_{ab}$ be the gain of thermal energy, where the thermal energy of one particle is $\tfrac12 m_a|\mathbf v_a-\mathbf u_a|^2$ and $\mathbf u_a$ is the mean velocity of its species. They stand on the right of the fluid equations,

$$m_an_a\frac{D\mathbf u_a}{Dt}=\dots+\sum_{b\ne a}\mathbf R_{ab},\qquad \tfrac32 n_ak\frac{DT_a}{Dt}=\dots+\sum_{b\ne a}Q_{ab},$$

where the dots are the terms without collisions. Elastic collisions within $a$ conserve the momentum and energy of $a$, so they add nothing.

**Student:** What do you assume about the collisions and the velocities?

**Lecturer:** Four premises.

1. Collisions are binary, local and elastic, and they conserve the number of particles of each species.
2. The differential cross section $\sigma(g,\chi)$ depends on the relative speed $g$ and the deflection angle $\chi$ alone; for molecules it is an average over orientations.
3. The velocities of two partners are uncorrelated before they collide.
4. Each species has a drifting Maxwellian,

$$f_a=n_a\left(\frac{m_a}{2\pi kT_a}\right)^{3/2}\exp\left(-\frac{m_a|\mathbf v_a-\mathbf u_a|^2}{2kT_a}\right),$$

and likewise for $b$. The cross section is such that the integrals below converge.

I write $M=m_a+m_b$, $\mu=m_am_b/M$, $\mathbf g=\mathbf v_a-\mathbf v_b$ and $\mathbf w=\mathbf u_a-\mathbf u_b$.

## Counting collisions

**Student:** Boltzmann's collision integral has a gain term and a loss term. Do we need both?

**Lecturer:** Both are contained in a direct count. By premise 3 the number of collisions per unit volume and time is $f_af_b\,g\,\sigma\,d\Omega\,d^3v_a\,d^3v_b$. Each one removes a particle at $\mathbf v_a$ and puts it back at $\mathbf v_a'$. A quantity $\psi(\mathbf v_a)$ therefore grows at the rate

$$\int\!\!\int\!\!\int f_af_b\,g\,\sigma\,[\psi(\mathbf v_a')-\psi(\mathbf v_a)]\,d\Omega\,d^3v_a\,d^3v_b .$$

**Student:** Then we need the change in one collision.

**Lecturer:** Use the centre-of-mass velocity $\mathbf V=(m_a\mathbf v_a+m_b\mathbf v_b)/M$. Solving for the two velocities gives

$$\mathbf v_a=\mathbf V+\frac{m_b}{M}\mathbf g,\qquad \mathbf v_b=\mathbf V-\frac{m_a}{M}\mathbf g .$$

Momentum conservation keeps $\mathbf V$. The kinetic energy is $\tfrac12MV^2+\tfrac12\mu g^2$, so its conservation keeps the length $g$, and the collision merely turns $\mathbf g$ into $\mathbf g'$. Hence

$$m_a(\mathbf v_a'-\mathbf v_a)=\mu(\mathbf g'-\mathbf g),\qquad \tfrac12m_a(v_a'^2-v_a^2)=\mu\,\mathbf V\cdot(\mathbf g'-\mathbf g).$$

In the second relation the terms in $g'^2$ and $g^2$ have cancelled.

**Student:** The vector $\mathbf g'$ still depends on the azimuth of the scattering.

**Lecturer:** By premise 2 all azimuths are equally likely. The part of $\mathbf g'$ normal to $\mathbf g$ averages to zero, and the parallel part is $\mathbf g\cos\chi$. So $\mathbf g'-\mathbf g$ averages to $-(1-\cos\chi)\mathbf g$. The angular integral leaves the momentum-transfer cross section

$$\sigma_m(g)=2\pi\int_0^\pi(1-\cos\chi)\,\sigma(g,\chi)\sin\chi\,d\chi .$$

Let $\langle\cdot\rangle$ be the average with weight $f_af_b/(n_an_b)$. The gains of momentum and of kinetic energy are

$$\mathbf R_{ab}=-\mu n_an_b\langle g\sigma_m\,\mathbf g\rangle,\qquad E_{ab}=-\mu n_an_b\langle g\sigma_m\,\mathbf V\cdot\mathbf g\rangle .$$

**Student:** But $E_{ab}$ is not yet the heat.

**Lecturer:** Expand the square in the thermal energy. Its change in a collision is $\tfrac12m_a(v_a'^2-v_a^2)-m_a\mathbf u_a\cdot(\mathbf v_a'-\mathbf v_a)$, so

$$Q_{ab}=E_{ab}-\mathbf u_a\cdot\mathbf R_{ab}.$$

## Separating the two Gaussians

**Student:** The average runs over six velocity components, and the two temperatures may differ. Does it still reduce to the relative velocity?

**Lecturer:** Yes, after completing a square. Put $\mathbf G=\mathbf g-\mathbf w$ and $\mathbf C=\mathbf V-\mathbf U$, with $\mathbf U=(m_a\mathbf u_a+m_b\mathbf u_b)/M$. Let $\theta_a=kT_a/m_a$, $\theta_b=kT_b/m_b$ and $s^2=\theta_a+\theta_b$. Twice the negative exponent of $f_af_b$ is

$$\frac{|\mathbf C+\frac{m_b}{M}\mathbf G|^2}{\theta_a}+\frac{|\mathbf C-\frac{m_a}{M}\mathbf G|^2}{\theta_b}
=\frac{G^2}{s^2}+\frac{s^2}{\theta_a\theta_b}|\mathbf C-\beta\mathbf G|^2,\qquad \beta=\frac{k(T_a-T_b)}{Ms^2}.$$

Compare coefficients. That of $C^2$ is $1/\theta_a+1/\theta_b=s^2/(\theta_a\theta_b)$ on both sides. That of $\mathbf C\cdot\mathbf G$ on the left is

$$\frac2M\left(\frac{m_b}{\theta_a}-\frac{m_a}{\theta_b}\right)=\frac{2(m_b\theta_b-m_a\theta_a)}{M\theta_a\theta_b}=-\frac{2k(T_a-T_b)}{M\theta_a\theta_b},$$

which equals $-2\beta s^2/(\theta_a\theta_b)$. For $G^2$, multiply both sides by $M^2s^2\theta_a\theta_b$. The left becomes $(m_b^2\theta_b+m_a^2\theta_a)(\theta_a+\theta_b)$ and the right $M^2\theta_a\theta_b+(m_a\theta_a-m_b\theta_b)^2$. Both equal $m_a^2\theta_a^2+m_b^2\theta_b^2+(m_a^2+m_b^2)\theta_a\theta_b$.

**Student:** And the volume element?

**Lecturer:** For each Cartesian component the change from $(v_a,v_b)$ to $(V,g)$ has a determinant of magnitude 1. Two facts follow. First, integrating over $\mathbf V$ leaves a Gaussian for the relative velocity,

$$F(\mathbf g)=(2\pi s^2)^{-3/2}\exp\left(-\frac{|\mathbf g-\mathbf w|^2}{2s^2}\right).$$

Second, at fixed $\mathbf g$ the mean of $\mathbf V$ is $\mathbf U+\beta(\mathbf g-\mathbf w)$. The width can be written as a temperature:

$$s^2=\frac{kT_r}{\mu},\qquad T_r=\frac{m_bT_a+m_aT_b}{M}.$$

When $T_a=T_b=T$, this gives $T_r=T$.

## The friction force

**Student:** Now you will linearise. In what quantity?

**Lecturer:** In $w/s$. To first order,

$$F(\mathbf g)=F_0(g)\left(1+\frac{\mathbf g\cdot\mathbf w}{s^2}\right),\qquad F_0=(2\pi s^2)^{-3/2}e^{-g^2/2s^2}.$$

The first term contributes nothing to $\langle g\sigma_m\mathbf g\rangle$, because its integrand is odd in $\mathbf g$. In the second, the average over directions replaces $\mathbf g(\mathbf g\cdot\mathbf w)$ by $g^2\mathbf w/3$. With $\langle\cdot\rangle_0$ for the average over $F_0$,

$$\langle g\sigma_m\mathbf g\rangle=\frac{\mathbf w}{3s^2}\langle g^3\sigma_m\rangle_0 .$$

The term of second order in $\mathbf w$ is even in $\mathbf g$, so it drops out too, and the first correction to the force is cubic in the drift. Define

$$\nu_{ab}=\frac{n_b}{3s^2}\langle g^3\sigma_m\rangle_0 .$$

The force is then

$$\boxed{\mathbf R_{ab}=-\mu\,n_a\nu_{ab}(\mathbf u_a-\mathbf u_b)}$$

**Student:** That frequency looks like a name for an integral. Where is the thermal speed?

**Lecturer:** Substitute $g=\sqrt2\,s\,x$, which gives $g^5dg=8s^6x^5dx$:

$$\nu_{ab}=\frac{n_b}{3s^2}\,\frac{4\pi}{(2\pi s^2)^{3/2}}\int_0^\infty g^5e^{-g^2/2s^2}\sigma_m\,dg
=\frac{8\sqrt2}{3\sqrt\pi}\,n_bs\int_0^\infty x^5e^{-x^2}\sigma_m\,dx .$$

Since $\int_0^\infty x^5e^{-x^2}dx=1$, the last integral is a weighted mean of the cross section. Call it $\bar Q^{(1,1)}$; with the bar it is an area, not a heat. Inserting $s=\sqrt{kT_r/\mu}$ gives

$$\boxed{\nu_{ab}=\frac43\,n_b\left(\frac{8kT_r}{\pi\mu}\right)^{1/2}\bar Q^{(1,1)},\qquad \bar Q^{(1,1)}=\int_0^\infty x^5e^{-x^2}\sigma_m(\sqrt2\,s\,x)\,dx}$$

**Student:** Why a factor $\tfrac43$? A collision rate should be density times mean speed times cross section.

**Lecturer:** For constant $\sigma_m$ that product would be $n_b\langle g\rangle_0\sigma_m$, with $\langle g\rangle_0=(8kT_r/\pi\mu)^{1/2}$. The force weights each collision with the momentum it transfers and with the shift of the Gaussian, which brings in $\langle g^3\rangle_0/(3s^2)$ instead. Since $\langle g^3\rangle_0=4s^2\langle g\rangle_0$, the ratio is $\tfrac43$.

**Student:** Does the gas feel the opposite force? Your $\nu_{ab}$ contains $n_b$ and not $n_a$.

**Lecturer:** Exchange the labels. The quantities $\mu$, $T_r$ and $\sigma_m$ stay the same, so $n_a\nu_{ab}=n_b\nu_{ba}$, while $\mathbf w$ changes sign. Therefore $\mathbf R_{ba}=-\mathbf R_{ab}$. The two frequencies themselves differ unless the densities are equal.

## The heat

**Student:** I expect something proportional to $T_a-T_b$. Is that all?

**Lecturer:** Let the algebra decide. Insert the mean of $\mathbf V$ at fixed $\mathbf g$ into $E_{ab}$:

$$E_{ab}=\mathbf U\cdot\mathbf R_{ab}-\mu n_an_b\beta\,\langle g\sigma_m(g^2-\mathbf w\cdot\mathbf g)\rangle .$$

Subtract $\mathbf u_a\cdot\mathbf R_{ab}$ and use $\mathbf U-\mathbf u_a=-(m_b/M)\mathbf w$:

$$Q_{ab}=-\frac{m_b}{M}\mathbf w\cdot\mathbf R_{ab}-\mu n_an_b\beta\,\langle g\sigma_m(g^2-\mathbf w\cdot\mathbf g)\rangle .$$

At zero drift the last average is $\langle g^3\sigma_m\rangle_0=3s^2\nu_{ab}/n_b$. The factor $s^2$ cancels against the one in $\beta$. Taking each of the two terms to its leading order in $w/s$ gives

$$\boxed{Q_{ab}=-\frac{3\mu}{M}\,n_a\nu_{ab}\,k(T_a-T_b)+\frac{m_b}{M}\,\mu\,n_a\nu_{ab}\,w^2}$$

**Student:** You linearised the force. Why keep a term in $w^2$ here?

**Lecturer:** To first order in the drift, the temperature term stands alone. At equal temperatures, however, $\beta=0$ and the $w^2$ term is the whole heat, so dropping it would lose the frictional heating. The corrections left out of each term are smaller than that term by a factor of order $w^2/s^2$.

**Student:** Then $Q_{ab}$ and $Q_{ba}$ do not cancel. Has energy gone missing?

**Lecturer:** It has come out of the drift. In the sum the temperature terms cancel, because $n_a\nu_{ab}=n_b\nu_{ba}$. The frictional parts carry the weights $m_b/M$ and $m_a/M$, which add to 1:

$$Q_{ab}+Q_{ba}=\mu n_a\nu_{ab}w^2=-\mathbf w\cdot\mathbf R_{ab}.$$

The right side is the rate at which friction removes energy from the relative drift.

## Constant collision frequency

**Student:** Is there a case in which I may forget about small drift?

**Lecturer:** Take $g\sigma_m=K$, independent of $g$. The definition gives $\nu_{ab}=n_bK\langle g^2\rangle_0/(3s^2)=n_bK$, since $\langle g^2\rangle_0=3s^2$. In the force before linearisation, $K$ leaves the average:

$$\mathbf R_{ab}=-\mu n_an_bK\langle\mathbf g\rangle=-\mu n_a\nu_{ab}\mathbf w .$$

No expansion was used, so the force law holds at any drift.

**Student:** And the heat?

**Lecturer:** For the shifted Gaussian $\langle g^2\rangle=3s^2+w^2$ and $\langle\mathbf w\cdot\mathbf g\rangle=w^2$. Their difference is $3s^2$ at any drift, so the boxed heat, with both of its terms, also holds at any drift.

## N₂⁺ in N₂

**Student:** Let me have numbers for N₂⁺ in N₂ at 10 Pa and 300 K. Ions and molecules can swap an electron there. Does that not break your elastic picture?

**Lecturer:** Not if the swap leaves the velocities and internal energies of both particles unchanged, which I take as a premise of the model. The new ion then has the velocity of the old molecule. With equal masses, $\mathbf v_a'=\mathbf v_b$ means $\mathbf g'=-\mathbf g$, which is a deflection by $\chi=\pi$. There $1-\cos\chi=2$, so a charge-transfer cross section $\sigma_{ct}$ counts as $\sigma_m=2\sigma_{ct}$.

For the model I let charge transfer be the sole collision process, with an assumed speed-independent $\sigma_{ct}$ of 0.5 nm². Both masses are set to 28.0 amu. I also assume an ion density of 10¹⁶ m⁻³, an ion temperature of 320 K and an ion drift of 60 m/s along $+z$ through gas at rest.

**Student:** Then $a$ is the ion, $b$ the molecule, $\mu=m_a/2$ and $M=2m_a$. What comes first?

**Lecturer:** The ideal gas law gives $n_b=p/(kT_b)=$ 2.41 × 10²¹ m⁻³. The effective temperature is $T_r=(T_a+T_b)/2=$ 310 K, and $s=$ 429 m/s. With $\bar Q^{(1,1)}=2\sigma_{ct}=$ 1.00 nm²,

| Quantity | Value |
|---|---|
| collision frequency $\nu_{ab}$ | 2.20 × 10⁶ s⁻¹ |
| force density $R_{ab,z}$ | −0.0307 N/m³ |
| temperature part of $Q_{ab}$ | −4.56 W/m³ |
| frictional part of $Q_{ab}$ | 0.922 W/m³ |
| total $Q_{ab}$ | −3.64 W/m³ |

**Student:** The cross section does not fall as $1/g$, so the constant-frequency argument is no help. Is this drift small enough?

**Lecturer:** Here $w/s=$ 0.140. Test the force with the unexpanded Gaussian. With $x=g/s$, $d=w/s$ and $y$ the cosine of the angle between $\mathbf g$ and $\mathbf w$,

$$R_{ab,z}=-\mu n_an_b\sigma_m\frac{s^2}{\sqrt{2\pi}}\int_0^\infty\!\!dx\int_{-1}^1\!dy\;x^4y\,e^{-(x^2+d^2-2xdy)/2}.$$

This integral makes the force larger in magnitude by 0.20 %.

**Student:** So friction warms the ions, but the colder gas takes more heat from them than friction supplies.

**Lecturer:** Yes, and the total $Q_{ab}$ is negative. The gas receives $Q_{ba}=$ 5.49 W/m³. The sum of the two heats is 1.84 W/m³, which equals the power $-\mathbf w\cdot\mathbf R_{ab}$ drawn from the drift.